# Boltzmann sweep for current-in-plane magnetoresistance of layered metal films: a program that tests the result

```python
"""Current-in-plane magnetoresistance of a layered metal film (Boltzmann equation).

Result under test: for magnet / spacer / magnet with diffuse outer surfaces,
  G_P - G_AP = (3c/2) Int_0^1 mu (1-mu^2) exp(-dN/(lN mu)) (a1u-a1d)(a2u-a2d) dmu,
  a = T * lam * (1 - exp(-d/(lam mu))),   c = e^2 kF^2 / (6 pi^2 hbar),
and a uniform stack reduces to the Fuchs-Sondheimer film.
Symbols: mu = |cos| of the angle to the film normal, lam = mean free path,
d = thickness, T = interface transmission, R = specular interface reflection,
p = specularity of the outer surfaces, P / AP = parallel / antiparallel magnets.
The path function L(z, mu) obeys mu dL/dz + L/lam = 1. Lengths are in nm.
A "film length" (nm^2) is the sheet conductance divided by c.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expn

# Angular rule: mu = t^2 resolves the grazing electrons near mu = 0.
nodes, weights = np.polynomial.legendre.leggauss(200)
t = 0.5 * (nodes + 1)
MU, W = t**2, weights * t


def one_way(d, lam, trans, mu):
    """Sweep one direction; return the z-integral of L and L leaving each layer."""
    total, leaving = np.zeros_like(mu), []
    for i in range(len(d)):
        entering = trans[i - 1] * leaving[-1] if i else np.zeros_like(mu)
        decay = np.exp(-d[i] / (lam[i] * mu))
        total = total + lam[i] * d[i] - lam[i] * mu * (lam[i] - entering) * (1 - decay)
        leaving.append(lam[i] + (entering - lam[i]) * decay)
    return total, leaving


def spin_length(d, lam, trans):
    forward = one_way(d, lam, trans, MU)[0]
    backward = one_way(d[::-1], lam[::-1], trans[::-1], MU)[0]
    return 0.75 * np.sum(W * (1 - MU**2) * (forward + backward))


def valve(first, spacer, second, anti):
    """Magnet = (d, lam_major, lam_minor, T_major, T_minor); spacer = (d, lam).
    Returns thicknesses and, for each lab spin, (mean free paths, transmissions)."""
    if anti:
        second = (second[0], second[2], second[1], second[4], second[3])
    d = [first[0], spacer[0], second[0]]
    spins = [([first[1 + s], spacer[1], second[1 + s]],
              [first[3 + s], second[3 + s]]) for s in (0, 1)]
    return d, spins


def valve_length(first, spacer, second, anti):
    d, spins = valve(first, spacer, second, anti)
    return sum(spin_length(d, lam, trans) for lam, trans in spins)


def magnet_amplitude(magnet, s, mu):
    d, lam, trans = magnet[0], magnet[1 + s], magnet[3 + s]
    return trans * lam * (1 - np.exp(-d / (lam * mu)))


def closed_difference(first, spacer, second):
    contrast = [magnet_amplitude(m, 0, MU) - magnet_amplitude(m, 1, MU)
                for m in (first, second)]
    passing = np.exp(-spacer[0] / (spacer[1] * MU))
    return 1.5 * np.sum(W * MU * (1 - MU**2) * passing * contrast[0] * contrast[1])


def grid_length(d, spins, mix):
    """Finite differences in z for both spins, with spin-mixing rates mix (1/nm)."""
    x, wx = np.polynomial.legendre.leggauss(80)
    mu, wmu = 0.5 * (x + 1), 0.5 * wx

    def solve(cells):
        total = np.zeros_like(mu)
        for step in (1, -1):
            order = list(range(len(d)))[::step]
            up, dn = np.zeros_like(mu), np.zeros_like(mu)
            for place, i in enumerate(order):
                if place:
                    face = min(i, order[place - 1])
                    up, dn = up * spins[0][1][face], dn * spins[1][1][face]
                h, m = d[i] / cells, mix[i]
                drift = mu / h
                a = drift + 1 / spins[0][0][i] + m
                b = drift + 1 / spins[1][0][i] + m
                det = a * b - m * m
                for _ in range(cells):
                    ru, rd = 1 + drift * up, 1 + drift * dn
                    up, dn = (b * ru + m * rd) / det, (m * ru + a * rd) / det
                    total += h * (up + dn)
        return 0.75 * np.sum(wmu * (1 - mu**2) * total)

    return 2 * solve(400) - solve(200)   # removes the first-order grid error


def coupled_length(d, lam, trans, refl, p):
    """One spin with specular interface reflection and outer specularity p."""
    n = len(d)
    A = np.zeros((MU.size, 2 * n, 2 * n))
    b = np.zeros((MU.size, 2 * n))
    A[:, range(2 * n), range(2 * n)] = 1.0
    decay = [np.exp(-d[i] / (lam[i] * MU)) for i in range(n)]

    def feed(row, layer, downward, probability):
        A[:, row, layer + n * downward] -= probability * decay[layer]
        b[:, row] += probability * lam[layer] * (1 - decay[layer])

    for i in range(n):
        if i == 0:
            feed(i, i, 1, p)
        else:
            feed(i, i - 1, 0, trans[i - 1])
            feed(i, i, 1, refl[i - 1])
        if i == n - 1:
            feed(n + i, i, 0, p)
        else:
            feed(n + i, i + 1, 1, trans[i])
            feed(n + i, i, 0, refl[i])
    entering = np.linalg.solve(A, b[:, :, None])[:, :, 0]
    total = sum(2 * lam[i] * d[i] - lam[i] * MU * (1 - decay[i])
                * (2 * lam[i] - entering[:, i] - entering[:, n + i]) for i in range(n))
    return 0.75 * np.sum(W * (1 - MU**2) * total)


def trajectory_length(d, lam, trans, refl, p, count, rng):
    """Random flights: mean distance to the first randomising event."""
    edges = np.concatenate(([0.0], np.cumsum(d)))
    lam = np.array(lam)
    pass_at, back_at = np.array([0, *trans, 0]), np.array([p, *refl, p])
    z = rng.random(count) * edges[-1]
    layer = np.searchsorted(edges, z, side="right") - 1
    mu = rng.uniform(-1, 1, count)
    weight, length = 1.5 * (1 - mu**2), np.zeros(count)
    alive = np.arange(count)
    while alive.size:
        m, k = mu[alive], layer[alive]
        edge = k + (m > 0)
        reach = (edges[edge] - z[alive]) / m
        free = lam[k] * rng.exponential(size=alive.size)
        length[alive] += np.minimum(reach, free)
        hit, draw = free > reach, rng.random(alive.size)
        passed = hit & (draw < pass_at[edge])
        back = hit & ~passed & (draw < pass_at[edge] + back_at[edge])
        z[alive] = edges[edge]
        layer[alive] = k + np.where(passed, np.where(m > 0, 1, -1), 0)
        mu[alive] = np.where(back, -m, m)
        alive = alive[passed | back]
    sample = edges[-1] * weight * length
    return sample.mean(), sample.std() / np.sqrt(count)


def film_ratio(kappa):
    """Fuchs-Sondheimer conductivity ratio for diffuse surfaces."""
    return 1 - 3 / (8 * kappa) + 1.5 / kappa * (expn(3, kappa) - expn(5, kappa))


def percent(parallel, antiparallel):
    return 100 * (parallel - antiparallel) / antiparallel


# ---------------- example parameters (rough typical values) ----------------
lattice = 0.361                     # fcc Cu cube edge, nm
spacer = (2.5, 20.0)
magnet = (3.0, 10.0, 1.0, 0.95, 0.50)
temperature, band_step, field = 300.0, 1.0, 1.8      # K, eV, T
outer_p, mixing_length = 0.2, 50.0                   # -, nm
kF = (3 * np.pi**2 * 4 / lattice**3) ** (1 / 3)      # 1/nm
kF_si = kF * 1e9
EF = (const.hbar * kF_si) ** 2 / (2 * const.m_e) / const.e
c_si = const.e**2 * kF_si**2 / (6 * np.pi**2 * const.hbar)   # S/m^2
c = c_si * 1e-18 * 1e3                                       # mS/nm^2
kT = const.k * temperature / const.e


# ---------------- prefactor from the energy integral ----------------
def thermal_integrand(x):
    energy = (EF + x * kT) * const.e
    k = np.sqrt(2 * const.m_e * energy) / const.hbar
    states = const.m_e * k / (2 * np.pi**2 * const.hbar**2)
    speed = const.hbar * k / const.m_e
    return const.e**2 * states * speed / 3 / (4 * np.cosh(x / 2) ** 2)


thermal_c = quad(thermal_integrand, -35, 35, points=[0])[0]
assert abs(thermal_c / c_si - 1) < 1e-6

# ---------------- single-film limits ----------------
film_error = 0.0
for kappa in (0.05, 0.3, 1.0, 4.0, 20.0):
    parts = [0.2 * kappa, 0.5 * kappa, 0.3 * kappa]
    swept = spin_length(parts, [1.0] * 3, [1.0, 1.0]) / kappa
    film_error = max(film_error, abs(swept / film_ratio(kappa) - 1))
assert film_error < 1e-7
thin = 1e-3
thin_law = 0.75 * thin * (np.log(1 / thin) + 1 - np.euler_gamma)
assert abs(film_ratio(thin) - thin_law) < thin**2
assert abs(film_ratio(20.0) - (1 - 3 / 160)) < 1e-8
d_cut, lam_cut = [3.0, 2.5, 4.0], [10.0, 20.0, 1.0]
separate = sum(l * x * film_ratio(x / l) for x, l in zip(d_cut, lam_cut))
assert abs(spin_length(d_cut, lam_cut, [0.0, 0.0]) / separate - 1) < 1e-7
opaque = (3.0, 10.0, 1.0, 0.0, 0.0)
assert abs(valve_length(opaque, spacer, opaque, False)
           - valve_length(opaque, spacer, opaque, True)) < 1e-9

# ---------------- reciprocity of the two directions ----------------
T_cut = [0.9, 0.4]
ahead = one_way(d_cut, lam_cut, T_cut, MU)[0]
behind = one_way(d_cut[::-1], lam_cut[::-1], T_cut[::-1], MU)[0]
assert np.max(np.abs(ahead - behind)) < 1e-9

# ---------------- sweep and closed form against finite differences ----------------
LP = valve_length(magnet, spacer, magnet, False)
LAP = valve_length(magnet, spacer, magnet, True)
closed = closed_difference(magnet, spacer, magnet)
no_mix = [0.0, 0.0, 0.0]
gridP = grid_length(*valve(magnet, spacer, magnet, False), no_mix)
gridAP = grid_length(*valve(magnet, spacer, magnet, True), no_mix)
assert abs(gridP / LP - 1) < 2e-4 and abs(gridAP / LAP - 1) < 2e-4
assert abs((gridP - gridAP) / closed - 1) < 2e-3
assert abs((LP - LAP) / closed - 1) < 1e-9

unlike = (2.0, 1.5, 9.0, 0.6, 0.9)     # second magnet with reversed asymmetry
closed_unlike = closed_difference(magnet, spacer, unlike)
grid_unlike = (grid_length(*valve(magnet, spacer, unlike, False), no_mix)
               - grid_length(*valve(magnet, spacer, unlike, True), no_mix))
assert closed_unlike < 0 and abs(grid_unlike / closed_unlike - 1) < 2e-3
MR_unlike = percent(valve_length(magnet, spacer, unlike, False),
                    valve_length(magnet, spacer, unlike, True))

# ---------------- extended solver: reflection and specular surfaces ----------------
rng = np.random.default_rng(7)
R_cut = [0.05, 0.45]
coupled = coupled_length(d_cut, lam_cut, T_cut, R_cut, 0.3)
flown, flown_error = trajectory_length(d_cut, lam_cut, T_cut, R_cut, 0.3, 400000, rng)
assert flown_error / flown < 0.005 and abs(flown - coupled) < 4 * flown_error
assert abs(coupled_length(d_cut, lam_cut, T_cut, [0, 0], 0.0)
           / spin_length(d_cut, lam_cut, T_cut) - 1) < 1e-10
kap, spec = 0.7, 0.4
partly = 1 - 1.5 / kap * (1 - spec) * quad(
    lambda m: (m - m**3) * (1 - np.exp(-kap / m)) / (1 - spec * np.exp(-kap / m)), 0, 1)[0]
assert abs(coupled_length([kap], [1.0], [], [], spec) / kap / partly - 1) < 1e-6

# ---------------- spin mixing: thick layer against the two-current law ----------------
ru, rd, rm = 1 / 5.0, 1 / 3.0, 1 / 8.0
mixed_spins = [([5.0], []), ([3.0], [])]
slope = (grid_length([120.0], mixed_spins, [rm]) - grid_length([60.0], mixed_spins, [rm])) / 60
assert abs(slope * (ru * rd + rm * (ru + rd)) / (ru + rd + 4 * rm) - 1) < 2e-3


# ---------------- sizes of neglected effects ----------------
def extended_MR(face_rule, p):
    lengths = []
    for anti in (False, True):
        d, spins = valve(magnet, spacer, magnet, anti)
        value = 0.0
        for lam, trans in spins:
            faces = [face_rule(x) for x in trans]
            value += coupled_length(d, lam, [f[0] for f in faces], [f[1] for f in faces], p)
        lengths.append(value)
    return percent(*lengths)


grazing = np.sqrt(band_step / EF)       # a step reflects totally below this cosine from the Cu side only; applied here to both sides


def step_face(trans):
    if trans == magnet[4]:
        return np.where(MU < grazing, 0.0, trans), np.where(MU < grazing, 1.0, 0.0)
    return trans, 0.0


MR = percent(LP, LAP)
MR_outer = extended_MR(lambda x: (x, 0.0), outer_p)
MR_half = extended_MR(lambda x: (x, 0.5 * (1 - x)), 0.0)
MR_step = extended_MR(step_face, 0.0)
mix = [1 / mixing_length, 0.0, 1 / mixing_length]
MR_mix = percent(grid_length(*valve(magnet, spacer, magnet, False), mix),
                 grid_length(*valve(magnet, spacer, magnet, True), mix))
D = 2 * magnet[0] + spacer[0]
levels = kF * D / np.pi
n = np.arange(1, int(levels) + 1)
subband_loss = 1 - np.sum(1 - (n / levels) ** 2) / (2 * levels / 3)
orbit = const.hbar * kF_si / (const.e * field) * 1e9

# ---------------- printed numbers ----------------
print(f"Cu lattice constant (rough)      {lattice:.3f} nm")
print(f"Fermi wave vector kF             {kF:.2f} 1/nm")
print(f"Fermi energy                     {EF:.2f} eV")
print(f"prefactor c per spin             {c:.4f} mS/nm^2")
print(f"spacer thickness, mfp            {spacer[0]:.1f}, {spacer[1]:.1f} nm")
print(f"spacer bulk resistivity          {1e8 / (2 * c_si * spacer[1] * 1e-9):.2f} uOhm cm")
print(f"magnet thickness                 {magnet[0]:.1f} nm")
print(f"magnet mfp major, minor          {magnet[1]:.1f}, {magnet[2]:.1f} nm")
print(f"transmission major, minor        {magnet[3]:.2f}, {magnet[4]:.2f}")
kappa = D / spacer[1]
uniform = spin_length([magnet[0], spacer[0], magnet[0]], [spacer[1]] * 3, [1.0, 1.0])
print(f"uniform Cu film: D, kappa        {D:.1f} nm, {kappa:.3f}")
print(f"  ratio sigma/sigma0, sweep      {uniform / (D * spacer[1]):.6f}")
print(f"  ratio sigma/sigma0, formula    {film_ratio(kappa):.6f}")
print(f"largest film-limit rel. error    {film_error:.1e}")
half = np.array([0.5])
d_ex, spins_ex = valve(magnet, spacer, magnet, False)
for name, (lam, trans) in zip(("major", "minor"), spins_ex):
    total, out = one_way(d_ex, lam, trans, half)
    print(f"mu=0.5 {name}, P: L leaving layers " + ", ".join(f"{x[0]:.3f}" for x in out) + " nm")
    print(f"  z-integral of L, one direction {total[0]:.3f} nm^2")
print(f"mu=0.5 amplitude a major, minor  {magnet_amplitude(magnet, 0, 0.5):.3f}, "
      f"{magnet_amplitude(magnet, 1, 0.5):.3f} nm")
print(f"mu=0.5 spacer factor             {np.exp(-spacer[0] / (spacer[1] * 0.5)):.4f}")
for name, (lam, trans) in zip(("major", "minor"), spins_ex):
    print(f"P conductance, {name} spin        {c * spin_length(d_ex, lam, trans):.3f} mS")
print(f"sheet conductance P, AP          {c * LP:.3f}, {c * LAP:.3f} mS")
print(f"sheet resistance P, AP           {1e3 / (c * LP):.3f}, {1e3 / (c * LAP):.3f} Ohm")
print(f"G_P - G_AP, closed form          {c * closed:.4f} mS")
print(f"G_P - G_AP, finite differences   {c * (gridP - gridAP):.4f} mS")
print(f"magnetoresistance                {MR:.2f} %")
previous = None
for gap in (2.5, 5.0, 10.0, 20.0, 40.0):
    s = (gap, spacer[1])
    lp, lap = valve_length(magnet, s, magnet, False), valve_length(magnet, s, magnet, True)
    if previous:
        assert (lp - lap) / previous[1] < np.exp(-(gap - previous[0]) / spacer[1])
    previous = (gap, lp - lap)
    print(f"spacer {gap:4.1f} nm: dG, MR          {c * (lp - lap):.4f} mS, {percent(lp, lap):.2f} %")
T_mean, lam_mean = 0.5 * (magnet[3] + magnet[4]), 0.5 * (magnet[1] + magnet[2])
bulk_only = (magnet[0], magnet[1], magnet[2], T_mean, T_mean)
face_only = (magnet[0], lam_mean, lam_mean, magnet[3], magnet[4])
for name, m, note in (("bulk", bulk_only, f"T={T_mean:.3f}"),
                      ("interface", face_only, f"mfp={lam_mean:.1f} nm")):
    value = percent(valve_length(m, spacer, m, False), valve_length(m, spacer, m, True))
    print(f"MR, {name} asymmetry only ({note}) {value:.2f} %")
print("unlike second magnet: d, mfp, mfp " + ", ".join(f"{x:.1f}" for x in unlike[:3]) + " nm")
print(f"  its T major, minor             {unlike[3]:.2f}, {unlike[4]:.2f}")
print(f"  its magnetoresistance          {MR_unlike:.2f} %")
print(f"trajectory test: flights, solver {flown:.2f} +- {flown_error:.2f}, {coupled:.2f} nm^2")
print(f"MR, outer specularity {outer_p:.1f}        {MR_outer:.2f} %")
print(f"MR, half of losses specular      {MR_half:.2f} %")
print(f"band step, critical cosine       {band_step:.1f} eV, {grazing:.3f}")
print(f"MR, grazing minority reflected   {MR_step:.1f} %")
print(f"MR, spin-mixing length {mixing_length:.0f} nm     {MR_mix:.2f} %")
print(f"  as a mixing resistivity        {1e8 / (c_si * mixing_length * 1e-9):.2f} uOhm cm")
print(f"subbands in the film             {int(levels)}")
print(f"carrier loss by hard-wall levels {100 * subband_loss:.2f} %")
print(f"kT/EF at {temperature:.0f} K                  {kT / EF:.5f}")
print(f"orbit radius at {field:.1f} T            {orbit:.0f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Cu lattice constant (rough)      0.361 nm
Fermi wave vector kF             13.60 1/nm
Fermi energy                     7.05 eV
prefactor c per spin             0.7607 mS/nm^2
spacer thickness, mfp            2.5, 20.0 nm
spacer bulk resistivity          3.29 uOhm cm
magnet thickness                 3.0 nm
magnet mfp major, minor          10.0, 1.0 nm
transmission major, minor        0.95, 0.50
uniform Cu film: D, kappa        8.5 nm, 0.425
  ratio sigma/sigma0, sweep      0.483823
  ratio sigma/sigma0, formula    0.483823
largest film-limit rel. error    8.1e-15
mu=0.5 major, P: L leaving layers 4.512, 7.762, 8.559 nm
  z-integral of L, one direction 46.758 nm^2
mu=0.5 minor, P: L leaving layers 0.998, 4.812, 1.003 nm
  z-integral of L, one direction 13.066 nm^2
mu=0.5 amplitude a major, minor  4.286, 0.499 nm
mu=0.5 spacer factor             0.7788
P conductance, major spin        47.439 mS
P conductance, minor spin        14.685 mS
sheet conductance P, AP          62.124, 58.766 mS
sheet resistance P, AP           16.097, 17.017 Ohm
G_P - G_AP, closed form          3.3584 mS
G_P - G_AP, finite differences   3.3584 mS
magnetoresistance                5.71 %
spacer  2.5 nm: dG, MR          3.3584 mS, 5.71 %
spacer  5.0 nm: dG, MR          2.3203 mS, 2.18 %
spacer 10.0 nm: dG, MR          1.2451 mS, 0.56 %
spacer 20.0 nm: dG, MR          0.4445 mS, 0.09 %
spacer 40.0 nm: dG, MR          0.0807 mS, 0.01 %
MR, bulk asymmetry only (T=0.725) 2.81 %
MR, interface asymmetry only (mfp=5.5 nm) 0.86 %
unlike second magnet: d, mfp, mfp 2.0, 1.5, 9.0 nm
  its T major, minor             0.60, 0.90
  its magnetoresistance          -3.61 %
trajectory test: flights, solver 50.03 +- 0.14, 49.98 nm^2
MR, outer specularity 0.2        7.53 %
MR, half of losses specular      1.78 %
band step, critical cosine       1.0 eV, 0.377
MR, grazing minority reflected   6.8 %
MR, spin-mixing length 50 nm     5.17 %
  as a mixing resistivity        2.63 uOhm cm
subbands in the film             36
carrier loss by hard-wall levels 2.04 %
kT/EF at 300 K                  0.00367
orbit radius at 1.8 T            4974 nm
ALL CHECKS PASSED
```
